# Net Displacement Counts in SiC from Coupled Parkin–Coulter Equations: verification in Python

```python
"""Net displacement counts in SiC from coupled Parkin-Coulter equations.

For a moving atom of species i and energy E, every mean cascade count Q obeys
  S_i dQ_i/dE = source_i + sum_k f_k int dsigma_ik(E,T)
      { p_k(T) Q_k(T-Eb_k) + [1-p_k(T) lam_ik(E-T)] Q_i(E-T) - Q_i(E) }.
T: energy given to a site atom k; p: displacement probability; lam: 1 if the
projectile keeps less than its capture energy, else 0; Eb: energy lost by the
displaced atom on leaving; S: electronic stopping cross section; f: fractions.
Species and sublattice index: 0 = Si, 1 = C. Energies in eV, lengths in nm.
Count columns: 0,1 displaced Si,C; 2,3 empty Si,C sites (own site of the
primary excluded); 4+2s+k species s captured on site k; 8,9 off-lattice Si,C
(primary included); 10 electronic energy loss.
The grid solution is tested against an exact hard-sphere result, conservation
of atoms, and Monte Carlo histories of individual collisions.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc

NAMES = ("Si", "C")
Z = np.array([14.0, 6.0])
MASS = np.array([28.0855, 12.011])
FRACTION = 0.5
NCOUNT = 11
E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9              # eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9      # nm
RYD = sc.physical_constants["Rydberg constant times hc in eV"][0]
M1, M2 = MASS[:, None], MASS[None, :]
Z1, Z2 = Z[:, None], Z[None, :]
ZSUM = Z1 ** (2 / 3) + Z2 ** (2 / 3)
TRANSFER = 4 * M1 * M2 / (M1 + M2) ** 2
SCREEN = 0.8853 * BOHR / np.sqrt(ZSUM)
REDUCED = SCREEN * M2 / (Z1 * Z2 * E2 * (M1 + M2))        # epsilon / E
FIT = 1.309                                            # Thomas-Fermi fit

# Lindhard-Scharff stopping per target atom: coefficient times sqrt(E)
speed = np.sqrt(sc.m_e / (M1 * sc.atomic_mass * RYD))     # (v/v0)/sqrt(E)
STOP_PAIR = (8 * np.pi * E2 * BOHR * Z1 ** (1 / 6) * Z1 * Z2
             / ZSUM ** 1.5 * speed)
STOP = FRACTION * STOP_PAIR.sum(axis=1)


def screened_sigma(i, k, energy, transfer):
    """Differential cross section dsigma/dT in nm^2/eV."""
    t = REDUCED[i, k] ** 2 * energy * transfer / TRANSFER[i, k]
    f = FIT * t ** (1 / 6) * (1 + (2 * FIT * t ** (2 / 3)) ** (2 / 3)) ** -1.5
    return np.pi * SCREEN[i, k] ** 2 / 2 * f / (np.sqrt(t) * transfer)


def make_model(ed=(35.0, 20.0), binding=0.0, width=0.0, stop_scale=1.0,
               unlike_capture=True):
    ed = np.array(ed)
    cap = np.array([ed, ed])
    if not unlike_capture:
        cap = np.diag(ed)
    return SimpleNamespace(ed=ed, eb=np.full(2, binding), width=width, cap=cap,
                           stop=STOP * stop_scale, ratio=TRANSFER,
                           sigma=screened_sigma, floor=ed.min() * (1 - width))


def displacement_probability(model, transfer, site):
    ed = model.ed[site]
    if model.width == 0:
        return (transfer >= ed).astype(float)
    low = ed * (1 - model.width)
    return np.clip((transfer - low) / (2 * model.width * ed), 0, 1)


GX, GW = np.polynomial.legendre.leggauss(4)


def hat_weights(grid, x, weight):
    """Weights on grid nodes that represent sum(weight * Q(x))."""
    n = len(grid)
    j = np.clip(np.searchsorted(grid, x, side="right") - 1, 0, n - 2)
    frac = np.clip((x - grid[j]) / (grid[j + 1] - grid[j]), 0, 1)
    return (np.bincount(j, weight * (1 - frac), minlength=n)
            + np.bincount(j + 1, weight * frac, minlength=n))


def solve_grid(model, per_octave, top=1e4):
    """March all counts upward in energy; returns grid and Q[i, node, count]."""
    last = int(np.ceil(per_octave * np.log2(top / model.floor)))
    grid = model.floor * 2 ** (np.arange(last + 1) / per_octave)
    q = np.zeros((2, last + 1, NCOUNT))
    q[0, 0, 8] = q[1, 0, 9] = 1.0
    for n in range(1, last + 1):
        energy = grid[n]
        coef = np.zeros((2, 2, last + 1))
        source = np.zeros((2, NCOUNT))
        h1 = energy - grid[n - 1]
        for i in range(2):
            stopping = model.stop[i] * np.sqrt(energy)
            source[i, 10] = stopping
            if n == 1:
                coef[i, i, :2] += stopping * np.array([-1, 1]) / h1
            else:
                h2 = grid[n - 1] - grid[n - 2]
                coef[i, i, n - 2:n + 1] += stopping * np.array(
                    [h1 / (h2 * (h1 + h2)), -(h1 + h2) / (h1 * h2),
                     1 / h1 + 1 / (h1 + h2)])
            for k in range(2):
                tmax = model.ratio[i, k] * energy
                edges = np.concatenate((
                    energy - grid[:n], grid[:n + 1] + model.eb[k],
                    [model.ed[k] * (1 - model.width),
                     model.ed[k] * (1 + model.width),
                     energy - model.cap[i, k]]))
                edges = edges[(edges > 0) & (edges < tmax)]
                u = np.cbrt(np.sort(np.concatenate(([0.0, tmax], edges))))
                half = np.diff(u)[:, None] / 2
                points = ((u[:-1, None] + half) + half * GX).ravel()
                t = points ** 3
                w = (half * GW).ravel() * 3 * points ** 2
                w = FRACTION * w * model.sigma(i, k, energy, t)
                p = displacement_probability(model, t, k)
                caught = p * (energy - t < model.cap[i, k])
                coef[i, k] -= hat_weights(grid, t - model.eb[k], w * p)
                coef[i, i] -= hat_weights(grid, energy - t, w * (1 - caught))
                coef[i, i, n] += w.sum()
                source[i, k] += w @ p
                source[i, 2 + k] += w @ (p - caught)
                source[i, 4 + 2 * i + k] += w @ caught
        known = sum(coef[:, k, :n] @ q[k, :n] for k in range(2))
        q[:, n] = np.linalg.solve(coef[:, :, n], source - known)
    return grid, q


def value(solution, i, energy):
    grid, q = solution
    return np.array([np.interp(energy, grid, q[i, :, c])
                     for c in range(NCOUNT)])


def simulate(model, species, energy, histories, rng):
    """Collision-by-collision cascades; transfers below cut act as friction."""
    cut = 0.2
    count = np.zeros((histories, NCOUNT))
    who = np.arange(histories)
    sp = np.full(histories, species)
    en = np.full(histories, float(energy))
    pre = (np.pi * SCREEN ** 2 / 2 * FIT
           * (REDUCED ** 2 / TRANSFER) ** (-1 / 3))
    while True:
        rest = en < model.floor
        np.add.at(count, (who[rest], 8 + sp[rest]), 1)
        who, sp, en = who[~rest], sp[~rest], en[~rest]
        if len(en) == 0:
            break
        c = FRACTION * pre[sp] * en[:, None] ** (-1 / 3)
        tmax = TRANSFER[sp] * en[:, None]
        rate = 3 * c * (cut ** (-1 / 3) - tmax ** (-1 / 3))
        total = rate.sum(axis=1)
        path = rng.exponential(size=len(en)) / total
        electronic = path * model.stop[sp] * np.sqrt(en)
        soft = path * 1.5 * cut ** (2 / 3) * c.sum(axis=1)
        np.add.at(count, (who, np.full(len(en), 10)), electronic)
        en = np.maximum(en - electronic - soft, 1.0)
        site = (rng.random(len(en)) * total > rate[:, 0]).astype(int)
        low = (TRANSFER[sp, site] * en) ** (-1 / 3)
        t = (low + (cut ** (-1 / 3) - low) * rng.random(len(en))) ** -3
        red = REDUCED[sp, site] ** 2 * en * t / TRANSFER[sp, site]
        accept = (1 + (2 * FIT * red ** (2 / 3)) ** (2 / 3)) ** -1.5
        real = rng.random(len(en)) < accept
        hit = real & (rng.random(len(en))
                      < displacement_probability(model, t, site))
        en = np.where(real, en - t, en)
        caught = hit & (en < model.cap[sp, site])
        free = hit & ~caught
        np.add.at(count, (who[hit], site[hit]), 1)
        np.add.at(count, (who[free], 2 + site[free]), 1)
        np.add.at(count, (who[caught], 4 + 2 * sp[caught] + site[caught]), 1)
        keep = ~caught
        new_energy = t[hit] - model.eb[site[hit]]
        who = np.concatenate((who[keep], who[hit]))
        sp = np.concatenate((sp[keep], site[hit]))
        en = np.concatenate((en[keep], new_energy))
    return count.mean(axis=0), count.std(axis=0) / np.sqrt(histories)


def sigma_moment(i, energy, power, lower):
    """sum_k f_k int_lower T^power dsigma, lower given for each site type."""
    x, w = np.polynomial.legendre.leggauss(60)
    result = 0.0
    for k in range(2):
        a, b = np.cbrt(lower[k]), np.cbrt(TRANSFER[i, k] * energy)
        if b > a:
            u = (a + b) / 2 + (b - a) / 2 * x
            result += FRACTION * np.sum(
                w * (b - a) / 2 * 3 * u ** 2 * u ** (3 * power)
                * screened_sigma(i, k, energy, u ** 3))
    return result


# Collision law: Rutherford limit, and stopping in Lindhard reduced units
for i in range(2):
    for k in range(2):
        big_e, big_t = 1e10, 1e9
        rutherford = (np.pi * (Z[i] * Z[k] * E2) ** 2 * MASS[i]
                      / (MASS[k] * big_e * big_t ** 2))
        assert abs(screened_sigma(i, k, big_e, big_t) / rutherford - 1) < 2e-3
        kl = (0.0793 * Z[i] ** (2 / 3) * Z[k] ** 0.5
              * (MASS[i] + MASS[k]) ** 1.5
              / (ZSUM[i, k] ** 0.75 * MASS[i] ** 1.5 * MASS[k] ** 0.5))
        reduced_stop = (np.pi * SCREEN[i, k] ** 2 * TRANSFER[i, k] * kl
                        / np.sqrt(REDUCED[i, k]))
        assert abs(reduced_stop / STOP_PAIR[i, k] - 1) < 0.01

# Exact equal-mass hard-sphere case without electronic loss
sphere = make_model(ed=(20.0, 20.0), stop_scale=0.0)
sphere.ratio = np.ones((2, 2))
sphere.sigma = lambda i, k, energy, t: np.ones_like(t) / energy
sg, sq = solve_grid(sphere, 16, 2000.0)
sphere_error = np.max(np.abs(sq[:, :, 8:10].sum(axis=2)
                             - np.maximum(1, sg / 40.0)))
assert sphere_error < 1e-7

base = make_model()
fine = solve_grid(base, 48)
coarse = solve_grid(base, 24)

# Conservation of atoms at every grid energy
q = fine[1]
for i in range(2):
    for j in range(2):
        o = 1 - j
        own = float(i == j)
        off = q[i, :, 8 + j]
        captured = q[i, :, 4 + 2 * j] + q[i, :, 5 + 2 * j]
        assert np.allclose(off, own + q[i, :, j] - captured, atol=1e-6)
        left = q[i, :, 2 + j] + own + q[i, :, 4 + 2 * o + j]
        right = off + q[i, :, 4 + 2 * j + o]
        assert np.allclose(left, right, atol=1e-6)

mesh = max(np.max(np.abs(value(coarse, i, 1e4) / value(fine, i, 1e4) - 1)
                  [[0, 1, 2, 3, 8, 9, 10]]) for i in range(2))
assert mesh < 0.01

# Monte Carlo; 1 percent allows for mesh and rates frozen along each flight
rng = np.random.default_rng(20)
stress = make_model(binding=6.0, width=0.3)
stress_solution = solve_grid(stress, 24, 1000.0)
mc_lines = []
for label, model, solution, i, energy in (
        ("base", base, fine, 0, 1000.0), ("base", base, fine, 1, 1000.0),
        ("bound+spread", stress, stress_solution, 0, 500.0)):
    mean, err = simulate(model, i, energy, 4000, rng)
    expected = value(solution, i, energy)
    assert np.all(np.abs(mean - expected)
                  < 4.5 * err + 0.01 * expected + 0.003), (mean, expected, err)
    mc_lines.append(f"MC {label} {NAMES[i]} {energy:.0f} eV off-lattice Si,C: "
                    f"{mean[8]:.2f}+-{err[8]:.2f}, {mean[9]:.2f}+-{err[9]:.2f}"
                    f"; grid {expected[8]:.2f}, {expected[9]:.2f}")

# Changed assumptions, all with 24 grid nodes per octave
common = 2 / np.sum(1 / base.ed)
variants = {
    "no electronic loss": make_model(stop_scale=0.0),
    "electronic loss +20%": make_model(stop_scale=1.2),
    "6 eV lost on leaving": make_model(binding=6.0),
    "thresholds spread +-30%": make_model(width=0.3),
    "no unlike capture": make_model(unlike_capture=False),
    f"common threshold {common:.1f} eV": make_model(ed=(common, common)),
}


def summary(solution):
    """Total off-lattice atoms and C/Si ratio of empty sites, own included."""
    rows = [value(solution, i, 1e4) for i in range(2)]
    totals = [r[8] + r[9] for r in rows]
    ratios = [(rows[0][3]) / (rows[0][2] + 1), (rows[1][3] + 1) / rows[1][2]]
    return np.array(totals), np.array(ratios)


reference, reference_ratio = summary(coarse)
changed = {name: summary(solve_grid(m, 24)) for name, m in variants.items()}
assert np.all(changed["no electronic loss"][0] > reference)
assert np.all(reference_ratio > list(changed.values())[-1][1])

# Scale of neglected effects for a 10 keV Si implant
density = 3.21                                            # g/cm3, rough
atoms_cm3 = 2 * density * sc.N_A / MASS.sum()
atoms_nm3 = atoms_cm3 * 1e-21
path_grid = np.geomspace(20, 1e4, 300)
slowing = np.array([sigma_moment(0, e, 1, (0, 0)) + STOP[0] * np.sqrt(e)
                    for e in path_grid])
path_nm = np.trapezoid(1 / (atoms_nm3 * slowing), path_grid) \
    if hasattr(np, "trapezoid") else np.trapz(1 / (atoms_nm3 * slowing),
                                              path_grid)
fluence = 1e14
si10 = value(fine, 0, 1e4)
dpa = (si10[2] + si10[3]) * fluence / (atoms_cm3 * path_nm * 1e-7)
barrier, attempt, temperature = 0.7, 1e13, 300.0
hops = attempt * np.exp(-barrier * sc.e / (sc.k * temperature))

print(f"thresholds Si, C: {base.ed[0]:.0f}, {base.ed[1]:.0f} eV (rough)")
print(f"max transfer fraction Si-C: {TRANSFER[0, 1]:.4f}")
print(f"unlike capture possible below: C site "
      f"{base.cap[0, 1] / (1 - TRANSFER[0, 1]):.0f} eV, Si site "
      f"{base.cap[1, 0] / (1 - TRANSFER[1, 0]):.0f} eV")
for i in range(2):
    print(f"{NAMES[i]} at 10 keV: electronic stopping {STOP[i] * 100:.3f}, "
          f"nuclear {sigma_moment(i, 1e4, 1, (0, 0)):.3f} eV nm2 per atom")
print(f"grid: {len(fine[0])} nodes, {fine[0][0]:.0f} to {fine[0][-1]:.0f} eV")
print(f"hard-sphere test, largest error: {sphere_error:.1e} atoms")
print(f"mesh change 24 to 48 nodes/octave at 10 keV: {100 * mesh:.2f} %")
print("Counts per primary; empty sites include the primary's own site")
for energy in (100.0, 1000.0, 10000.0):
    for i in range(2):
        v = value(fine, i, energy)
        print(f"{NAMES[i]} {energy:.0f} eV: off-lattice Si {v[8]:.2f}, C "
              f"{v[9]:.2f}; empty Si {v[2] + (i == 0):.2f}, "
              f"C {v[3] + (i == 1):.2f}")
        print(f"  displaced Si {v[0]:.2f}, C {v[1]:.2f}; antisites Si on C "
              f"{v[5 + 0]:.3f}, C on Si {v[6]:.3f}; el. loss {v[10]:.1f} eV")
for line in mc_lines:
    print(line)
print("Total off-lattice at 10 keV (Si, C primary); C/Si empty-site ratio")
print(f"base, coarse grid: {reference[0]:.1f}, {reference[1]:.1f}; "
      f"ratio {reference_ratio[0]:.3f}, {reference_ratio[1]:.3f}")
for name, (totals, ratios) in changed.items():
    pct = 100 * (totals / reference - 1)
    print(f"{name}: {totals[0]:.1f} ({pct[0]:+.1f}%), {totals[1]:.1f} "
          f"({pct[1]:+.1f}%); ratio {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"density {density:.2f} g/cm3 (rough), atoms {atoms_cm3:.3e} cm^-3")
print(f"10 keV Si slowing-down path: {path_nm:.1f} nm")
print(f"fluence {fluence:.0e} cm^-2: {dpa:.4f} empty sites per atom on path")
for energy in (100.0, 1000.0, 10000.0):
    spacing = 1 / (atoms_nm3 * sigma_moment(0, energy, 0, base.ed))
    print(f"Si {energy:.0f} eV, displacement mean free path: {spacing:.3f} nm")
print(f"mean atomic spacing: {atoms_nm3 ** (-1 / 3):.3f} nm")
print(f"C interstitial, rough {barrier:.1f} eV barrier, {attempt:.0e} s^-1, "
      f"{temperature:.0f} K: {hops:.0f} hops/s")
print("success")
```

Printed output:

```
thresholds Si, C: 35, 20 eV (rough)
max transfer fraction Si-C: 0.8393
unlike capture possible below: C site 124 eV, Si site 218 eV
Si at 10 keV: electronic stopping 1.426, nuclear 8.406 eV nm2 per atom
C at 10 keV: electronic stopping 1.224, nuclear 2.173 eV nm2 per atom
grid: 432 nodes, 20 to 10093 eV
hard-sphere test, largest error: 2.1e-14 atoms
mesh change 24 to 48 nodes/octave at 10 keV: 0.03 %
Counts per primary; empty sites include the primary's own site
Si 100 eV: off-lattice Si 0.98, C 0.51; empty Si 1.10, C 0.39
  displaced Si 0.30, C 0.55; antisites Si on C 0.125, C on Si 0.004; el. loss 4.9 eV
C 100 eV: off-lattice Si 0.19, C 1.28; empty Si 0.09, C 1.38
  displaced Si 0.22, C 0.62; antisites Si on C 0.019, C on Si 0.117; el. loss 7.4 eV
Si 1000 eV: off-lattice Si 5.00, C 7.14; empty Si 5.32, C 6.82
  displaced Si 5.41, C 8.22; antisites Si on C 0.583, C on Si 0.264; el. loss 123.6 eV
C 1000 eV: off-lattice Si 3.90, C 7.60; empty Si 3.99, C 7.51
  displaced Si 4.88, C 7.95; antisites Si on C 0.446, C on Si 0.357; el. loss 168.0 eV
Si 10000 eV: off-lattice Si 40.11, C 64.30; empty Si 42.16, C 62.25
  displaced Si 49.87, C 74.57; antisites Si on C 4.637, C on Si 2.583; el. loss 2409.9 eV
C 10000 eV: off-lattice Si 33.22, C 55.10; empty Si 34.80, C 53.52
  displaced Si 41.97, C 62.99; antisites Si on C 3.829, C on Si 2.250; el. loss 3532.8 eV
MC base Si 1000 eV off-lattice Si,C: 5.01+-0.03, 7.14+-0.03; grid 5.00, 7.14
MC base C 1000 eV off-lattice Si,C: 3.93+-0.03, 7.58+-0.03; grid 3.90, 7.60
MC bound+spread Si 500 eV off-lattice Si,C: 2.79+-0.02, 3.41+-0.02; grid 2.80, 3.43
Total off-lattice at 10 keV (Si, C primary); C/Si empty-site ratio
base, coarse grid: 104.4, 88.3; ratio 1.476, 1.538
no electronic loss: 134.5 (+28.8%), 133.6 (+51.2%); ratio 1.506, 1.547
electronic loss +20%: 99.9 (-4.4%), 82.6 (-6.4%); ratio 1.471, 1.536
6 eV lost on leaving: 100.6 (-3.7%), 85.1 (-3.7%); ratio 1.446, 1.508
thresholds spread +-30%: 106.6 (+2.1%), 90.2 (+2.1%); ratio 1.478, 1.538
no unlike capture: 111.6 (+6.9%), 94.4 (+6.9%); ratio 1.495, 1.548
common threshold 25.5 eV: 106.1 (+1.6%), 89.8 (+1.6%); ratio 0.854, 0.884
density 3.21 g/cm3 (rough), atoms 9.642e+22 cm^-3
10 keV Si slowing-down path: 12.9 nm
fluence 1e+14 cm^-2: 0.0830 empty sites per atom on path
Si 100 eV, displacement mean free path: 0.328 nm
Si 1000 eV, displacement mean free path: 0.360 nm
Si 10000 eV, displacement mean free path: 0.727 nm
mean atomic spacing: 0.218 nm
C interstitial, rough 0.7 eV barrier, 1e+13 s^-1, 300 K: 17 hops/s
success
```
